Why does the Lippmann–Schwinger equation fail for three particles, and what do Faddeev's equations change?

Question

For two particles I can solve T = V + VG₀T as an ordinary Fredholm integral equation. For three particles with V = V₁ + V₂ + V₃ the same operator identity holds, yet its kernel is said to be "disconnected", and I am told to use Faddeev's equations instead. To me they look like a mere rearrangement of the same series. What is wrong with the kernel G₀V, why does iterating not repair it, and how can a rearrangement help? Could the new equations have homogeneous solutions that do not solve the Schrödinger equation? I would like to see the argument carried through to a number, say for three Rb-87 atoms with Yamaguchi pair forces.

Answer

A pair force acts however far away the third particle is, and this keeps every power of G₀V from being compact. Faddeev's rearrangement sums the repeated interactions of each pair beforehand, so that successive factors in the remaining series belong to different pairs. Two such factors tie all three particles together, and the square of the new kernel has a finite Hilbert–Schmidt norm. Here are the proofs.

1. Premises and notation

Take three spinless particles of equal mass m with their centre of mass at rest. Momenta are written as wave vectors, so k₁ + k₂ + k₃ = 0. Energies are divided by ħ²/m and have the dimension of an inverse length squared. For (i, j, l) a cyclic order of (1, 2, 3), define the relative momentum of the pair (j, l) and the momentum of the spectator i by

pᵢ = (kⱼ − kₗ)/2,  qᵢ = kᵢ.

The kinetic energy is H₀ = (k₁² + k₂² + k₃²)/2 = pᵢ² + 3qᵢ²/4 for each i. Eliminating k₃ gives

p₁ = q₂ + q₁/2,  p₂ = −q₁ − q₂/2,  H₀ = q₁² + q₂² + q₁·q₂.  (1)

The sets (p₁, q₁), (p₂, q₂) and (q₁, q₂) are therefore related with unit Jacobian, and any of them can label the states. Momentum states are normalised to delta functions.

The Hamiltonian is H = H₀ + V with V = V₁ + V₂ + V₃, where Vᵢ acts on the pair that does not contain particle i. In the set (pᵢ, qᵢ),

⟨p q|Vᵢ|p′ q′⟩ = v(p, p′) δ³(q − q′).  (2)

I assume that the two-body operator v is self-adjoint and nonzero, with a square-integrable kernel:

N² = ∫d³p d³p′ |v(p, p′)|² < ∞.  (3)

Write ‖A‖ for the operator norm and ‖A‖₂ for the Hilbert–Schmidt norm, so that ‖A‖₂² = Tr(AA†) is the integral of the squared modulus of the kernel. I use these standard theorems:

(a) ‖A‖ ≤ ‖A‖₂, and ‖AB‖₂ and ‖BA‖₂ are at most ‖A‖₂‖B‖. An operator with finite ‖A‖₂ is compact.

(b) A compact operator turns a sequence that tends weakly to zero into one that tends to zero in norm.

(c) If some power of a bounded operator A is compact, then either 1 − A has a bounded inverse or X = AX has a nonzero solution. This is the Fredholm alternative.

By (a), v is compact and ‖v‖ ≤ N, so V is bounded and H is self-adjoint. Let Eₜₕ be the bottom of the spectrum of the pair Hamiltonian p² + v. Weyl's theorem on compact perturbations gives Eₜₕ ≤ 0. The complex energy z is taken at a distance d > 0 from the half-line [Eₜₕ, ∞), which admits all nonreal z and all real z below Eₜₕ. The resolvents

G₀ = (z − H₀)⁻¹,  Gᵢ = (z − H₀ − Vᵢ)⁻¹,  g(ζ) = (ζ − p² − v)⁻¹ with ζ = z − 3q²/4

then have norms of at most 1/d, by the spectral theorem.

For two particles the kernel (z − p²)⁻¹v has a Hilbert–Schmidt norm of at most N/d, so (c) applies to it directly.

2. No power of the three-body kernel is compact

Where G = (z − H)⁻¹ exists, define T = V + VGV. The resolvent identity G = G₀ + G₀VG gives GV = G₀T, and hence

T = V + VG₀T.  (4)

The kernel VG₀ of this equation is the adjoint of K = G₀V taken at the complex conjugate energy. Adjoints share compactness and the Hilbert–Schmidt norm, so it is enough to study K. It is the sum of three terms Kᵢ = G₀Vᵢ, with

⟨p q|Kᵢ|p′ q′⟩ = v(p, p′) δ³(q − q′)/(z − p² − 3q²/4).  (5)

A term that contains such a spectator delta function is called disconnected. In Tr(KᵢKᵢ†) the delta function is squared, which leaves the infinite factor δ³(0). Since G₀ does not change q, the delta function also survives in Kᵢⁿ, and Kᵢⁿ is one of the terms of Kⁿ.

To show that the other terms of Kⁿ cannot cancel it, move the spectator away. The unitary operator U = exp(−i a·q₁) displaces particle 1 by the vector a relative to the pair (2, 3). For any normalisable state φ, the states Uφ tend weakly to zero as |a| → ∞, by the Riemann–Lebesgue lemma. Also, U commutes with G₀ and V₁, and therefore with K₁.

The other two forces switch off in this limit. By (1), q₁ = −p₂ − q₂/2, so U = exp(i a·p₂) exp(i a·q₂/2). For a product state φ = ξ(p₂)ω(q₂),

‖V₂Uφ‖ = ‖v exp(i a·p) ξ‖ ‖ω‖ → 0,

by (b), because v is compact and exp(i a·p)ξ tends weakly to zero. Finite sums of product states are dense and ‖V₂U‖ ≤ N for all a, so the limit holds for every φ. The same argument applies to V₃, with q₁ = p₃ − q₃/2. Thus (KU − UK₁)φ → 0 in norm for every φ.

Now use the identity

(KⁿU − UK₁ⁿ)φ = Kⁿ⁻¹(KU − UK₁)φ + (Kⁿ⁻¹U − UK₁ⁿ⁻¹)K₁φ.

The first term tends to zero because K is bounded, and the second does so by induction on n. Since U preserves norms,

‖KⁿUφ‖ → ‖K₁ⁿφ‖ as |a| → ∞.  (6)

It remains to show that the right side can be nonzero. Suppose K₁²φ = 0 and put η = V₁φ. As G₀ is injective, V₁G₀η = 0, and the scalar product with φ gives

⟨η|G₀|η⟩ = ∫d³p d³q |η(p, q)|²/(z − p² − 3q²/4) = 0.

For nonreal z the imaginary part of the factor multiplying |η|² has a fixed sign, and for negative z that factor is negative. In both cases η = 0, so K₁φ = 0. Applying this repeatedly shows that K₁ⁿφ = 0 implies V₁φ = 0.

Choose φ with V₁φ ≠ 0. Then Uφ tends weakly to zero while ‖KⁿUφ‖ tends to a positive number. By (b), Kⁿ is not compact, and by (a),

Tr[Kⁿ(Kⁿ)†] = ∞ for n = 1, 2, 3, …  (7)

This argument needed z merely to lie off [0, ∞), that is, G₀ to be bounded. At every such energy, and however weak the force, the hypothesis of (c) fails for K and iteration does not restore it.

3. Faddeev's rearrangement

Split T according to the pair that interacts last:

Tᵢ = Vᵢ + VᵢG₀T.

By (4), T = T₁ + T₂ + T₃. Insert this sum on the right and bring the term with Tᵢ to the left:

(1 − VᵢG₀)Tᵢ = Vᵢ + VᵢG₀ Σ(j≠i) Tⱼ.  (8)

The resolvent identities Gᵢ − G₀ = GᵢVᵢG₀ = G₀VᵢGᵢ show that 1 + VᵢGᵢ is the two-sided inverse of 1 − VᵢG₀. Define

tᵢ = (1 + VᵢGᵢ)Vᵢ,  so that (1 − VᵢG₀)tᵢ = Vᵢ.  (9)

Multiplying (8) by 1 + VᵢGᵢ gives the Faddeev equations:

Tᵢ = tᵢ + tᵢG₀ Σ(j≠i) Tⱼ.  (10)

Each step is reversible, so the sum of the components of any solution of (10) solves (4).

Because H₀ + Vᵢ conserves the spectator momentum, tᵢ is the two-body t matrix at the energy left to the pair:

⟨p q|tᵢ|p′ q′⟩ = t(p, p′; z − 3q²/4) δ³(q − q′),  t(ζ) = v + v g(ζ) v.  (11)

The kernel of (10) is a 3 × 3 array F of operators, acting on triples of states:

Fᵢⱼ = tᵢG₀ for j ≠ i,  Fᵢᵢ = 0.

Its entries still contain delta functions. What has changed is the zero diagonal, which forbids the same pair to act twice in succession.

4. The square of F is connected and compact

The entries of the square are

(F²)ᵢₗ = Σ(j≠i, j≠l) tᵢG₀tⱼG₀,

and each term contains two different pairs. Consider t₁G₀t₂, with the left state labelled in set 1 and the right state in set 2. Insert intermediate states labelled by (q₁, q₂). The delta function of t₁ fixes q₁ = q, and that of t₂ fixes q₂ = q′. These use up all six intermediate integrations, and (1) gives

⟨p q|t₁G₀t₂|p′ q′⟩ = t(p, q′ + q/2; ζ) t(−q − q′/2, p′; ζ′)/(z − q² − q′² − q·q′),  (12)

where ζ = z − 3q²/4 and ζ′ = z − 3q′²/4. No delta function remains: the term is connected.

To bound its norm, define w(k)² = ∫d³p |v(p, k)|². By (3), ∫d³k w(k)² = N². Since t = (1 + vg)v = v(1 + gv), and both brackets have norms of at most C = 1 + N/d,

∫d³p |t(p, k; ζ)|² ≤ C²w(k)²,  ∫d³p′ |t(k, p′; ζ′)|² ≤ C²w(k)².

The second inequality uses the self-adjointness of v. The denominator in (12) has a modulus of at least d. Squaring (12) and integrating over p and p′ therefore gives

‖t₁G₀t₂‖₂² ≤ (C⁴/d²) ∫d³q d³q′ w(q′ + q/2)² w(−q − q′/2)².

Change variables to k = q′ + q/2 and k′ = −q − q′/2. The determinant of this map is 3/4 for each Cartesian direction, so d³q d³q′ = (4/3)³ d³k d³k′. The integral factorises, and

‖t₁G₀t₂‖₂² ≤ (64/27) C⁴N⁴/d².  (13)

The other ordered pairs differ by labels and by signs of the momentum arguments, which leave the bound unchanged. By (a), the last factor G₀ in each term of F² contributes at most another 1/d² to the squared norm.

The three diagonal entries of F² have two terms each, and the six off-diagonal entries have one. The triangle inequality bounds the sum of their squared norms by 3 × 2² + 6 = 18 times the bound for one term:

Tr[F²(F²)†] ≤ (128/3) (N/d)⁴ (1 + N/d)⁴ < ∞.  (14)

So F² is compact, and the Fredholm alternative (c) holds for F.

5. The homogeneous solutions are the bound states

Suppose three normalisable states Xᵢ, not all zero, satisfy

Xᵢ = tᵢG₀ Σ(j≠i) Xⱼ.  (15)

Multiply by 1 − VᵢG₀, use (9), and move the term VᵢG₀Xᵢ to the right:

Xᵢ = VᵢΨ,  where Ψ = G₀(X₁ + X₂ + X₃).  (16)

Summing over i gives (z − H₀)Ψ = VΨ, that is, HΨ = zΨ. Moreover Ψ ≠ 0, since otherwise (16) would make every Xᵢ vanish. Thus Ψ is a normalisable eigenstate of H.

Conversely, let HΨ = zΨ with Ψ normalisable and nonzero, and set Xᵢ = VᵢΨ. Then X₁ + X₂ + X₃ = (z − H₀)Ψ, so (16) holds and the Xᵢ are not all zero. Reversing the steps gives (15).

Solutions of (15) and three-body bound states of energy z therefore correspond one to one. As H is self-adjoint, there are none for nonreal z. At every admitted z that is not a bound-state energy, (c) gives (10) a unique solution. Its sum T obeys (4), so (z − H)(G₀ + G₀TG₀) = 1, and the full resolvent is G = G₀ + G₀TG₀.

The equation to solve is X = FX and not X = F²X. Since 1 − F² = (1 − F)(1 + F), the squared equation would also accept an eigenvector of F with eigenvalue −1, which does not satisfy (15).

These conclusions hold for equal masses, pair forces obeying (2) and (3), and z off the half-line [Eₜₕ, ∞).

6. Three Rb-87 atoms with Yamaguchi forces

Model the atoms as identical spinless bosons with the attractive separable force

v = −λ|χ⟩⟨χ|,  χ(p) = 1/(p² + β²),  λ > 0, β > 0.

Here ⟨χ|χ⟩ = π²/β, so N = λπ²/β and premise (3) holds. At a negative pair energy ζ = −κ², with κ > 0, the integral needed is

J(κ) = ∫d³p χ(p)²/(p² + κ²) = π²/[β(β + κ)²].

By (9), the two-body t matrix obeys t = v + v(ζ − p²)⁻¹t. Inserting t = τ|χ⟩⟨χ| gives τ = −λ + λJτ, so τ = −1/[1/λ − J(κ)].

Fix the strength by 1/λ = J(γ) with γ > 0. Since J decreases with κ, τ has a single pole at negative energy, at κ = γ. This is the dimer, so Eₜₕ = −γ², and the norm of the force becomes N = (β + γ)².

Look for a trimer at z = −s² with s > γ. For a symmetric Ψ, (16) gives Xᵢ = χ(pᵢ)f(qᵢ) with the same function f for all i. The two terms in (15) are then equal, because χ is even. With the kinematics of (12), and with the minus signs of τ and G₀ cancelling,

Δ(q) f(q) = 2 ∫d³q′ χ(q′ + q/2) χ(q + q′/2) f(q′)/(s² + q² + q′² + q·q′),  (17)

where Δ(q) = J(γ) − J(√(s² + 3q²/4)) is positive.

For zero total angular momentum, f is isotropic. From here on q and q′ denote magnitudes, and x is the cosine of the angle between the two vectors. The angular integration gives 2πW, with

W(q, q′) = ∫ dx 1/[(β² + q′² + q²/4 + qq′x)(β² + q² + q′²/4 + qq′x)(s² + q² + q′² + qq′x)],

taken from x = −1 to 1. Put u = ln(q/β) and y(u) = √(q³Δ(q)) f(q). Then (17) becomes an equation with a symmetric, dimensionless kernel:

y(u) = ∫du′ M(u, u′) y(u′),  M = 4π W(q, q′) √[q³q′³/(Δ(q)Δ(q′))].  (18)

M is positive and decreases at every point as s grows, because W falls and Δ rises. By the Rayleigh principle its largest eigenvalue μ(s) decreases too. The root of μ(s) = 1 therefore gives the deepest trimer of zero angular momentum.

Take m = 86.909 amu, an assumed force range 1/β = 4 nm and an assumed dimer size 1/γ = 80 nm. The energies that follow belong to this model. Restoring ħ²/m and dividing by Planck's constant h, the energy scale is ħ²β²/(mh) = 7270 kHz, and the dimer is bound by ħ²γ²/(mh) = 18.2 kHz.

I evaluate W with the five-point Gauss–Legendre rule. The integral over u′ is replaced by a sum over 24 points with spacing and weight 0.35, starting at q = 0.005 β. Diagonalising the resulting symmetric matrix gives μ = 1.36 at s = 0.2 β and μ = 0.588 at s = 0.7 β, so the root lies between these values. Secant iteration gives

s = 0.343 β.

As a check, take 32 points with spacing 0.3 starting at q = 0.003 β, and apply the angular rule to each half of the interval in x. At the same s, the eigenvalue then differs from 1 by 3 × 10⁻⁵.

At this energy d = s² − γ² and N/d = 9.58. Equation (14) bounds Tr[F²(F²)†] by 4.5 × 10⁹, whereas by (7) the corresponding trace is infinite for every power of G₀V. The homogeneous Faddeev solution found here is the model's deepest trimer of zero angular momentum, bound relative to three free atoms by

ħ²s²/(mh) = 0.855 MHz,

which is 47.0 times the binding energy of the dimer.